# What Mean Coordination Three Says About Bonding in Amorphous GeTe: verification in Python

```python
"""
Result under test: in GeTe with every atom at least twofold and all bond
lengths and angles counted, fourfold Ge + twofold Te ("4-2") and an
all-threefold network ("3-3") share mean coordination r = 3 and the
constraint count n = 5 r/2 - 3 = 4.5 per atom. The partial coordination
numbers N_ab (b neighbours of an a atom) differ:
N_GeGe - N_TeTe = r_Ge - r_Te at equal composition.
Networks are unrelaxed topological models; their lengths are dimensionless.
"""
import itertools
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.sparse import coo_matrix
from scipy.sparse.csgraph import connected_components

rng = np.random.default_rng(12)


def cosine_gradients(a, b):
    """Gradients of the cosine of the angle between bond vectors a and b."""
    la, lb = np.linalg.norm(a), np.linalg.norm(b)
    u, v = a / la, b / lb
    c = u @ v
    return (v - c * u) / la, (u - c * v) / lb


def angle_rank(vectors):
    """Number of independent angles among the bonds of one atom."""
    rows = []
    for p, q in itertools.combinations(range(len(vectors)), 2):
        row = np.zeros((len(vectors), 3))
        row[p], row[q] = cosine_gradients(vectors[p], vectors[q])
        rows.append(row.ravel())
    return int(np.linalg.matrix_rank(np.array(rows), tol=1e-8)) if rows else 0


def diamond_network(te_per_link, cells=2):
    """Diamond net of Ge; each link receives a given number of Te atoms."""
    period = 4 * cells
    fcc = [(0, 0, 0), (0, 2, 2), (2, 0, 2), (2, 2, 0)]
    directions = [(1, 1, 1), (1, -1, -1), (-1, 1, -1), (-1, -1, 1)]
    first = [tuple(4 * np.array(c) + np.array(f))
             for c in itertools.product(range(cells), repeat=3) for f in fcc]
    second = [tuple((np.array(s) + 1) % period) for s in first]
    index = {tuple(int(x) for x in s): i for i, s in enumerate(first + second)}
    species = ["Ge"] * len(index)
    shift = 0.1 * rng.normal(size=(len(index), 3))
    bonds = []
    links = itertools.product(first, directions)
    for (site, d), n_te in zip(links, te_per_link):
        i = index[tuple(int(x) for x in site)]
        end = (np.array(site) + np.array(d)) % period
        j = index[tuple(int(x) for x in end)]
        start_point, end_point = shift[i], np.array(d) + shift[j]
        chain, points = [i], [start_point]
        for k in range(int(n_te)):
            chain.append(len(species))
            species.append("Te")
            fraction = (k + 1) / (n_te + 1)
            points.append(start_point + fraction * (end_point - start_point)
                          + 0.4 * rng.normal(size=3))
        chain.append(j)
        points.append(end_point)
        for k in range(len(chain) - 1):
            bonds.append((chain[k], chain[k + 1], points[k + 1] - points[k]))
    return np.array(species), bonds


def paired_cubic_network(size=6):
    """Cubic net; every line of atoms is paired with its own random phase."""
    sites = list(itertools.product(range(size), repeat=3))
    index = {s: i for i, s in enumerate(sites)}
    species = np.array(["Ge" if sum(s) % 2 == 0 else "Te" for s in sites])
    shift = 0.1 * rng.normal(size=(len(sites), 3))
    phase = rng.integers(0, 2, size=(3, size, size))
    bonds = []
    for s in sites:
        for axis in range(3):
            others = [s[k] for k in range(3) if k != axis]
            if (s[axis] + phase[axis, others[0], others[1]]) % 2 == 0:
                t = list(s)
                t[axis] = (t[axis] + 1) % size
                i, j = index[s], index[tuple(t)]
                bonds.append((i, j, np.eye(3)[axis] + shift[j] - shift[i]))
    return species, bonds


def component_count(species, bonds):
    i = [b[0] for b in bonds]
    j = [b[1] for b in bonds]
    graph = coo_matrix((np.ones(len(bonds)), (i, j)), shape=(len(species),) * 2)
    return connected_components(graph, directed=False)[0]


def neighbour_lists(species, bonds):
    lists = [[] for _ in species]
    for i, j, vector in bonds:
        lists[i].append((j, vector))
        lists[j].append((i, -vector))
    return lists


def partial_numbers(species, bonds):
    """Mean number of b neighbours per a atom, counted bond by bond."""
    total = {(a, b): 0 for a in ("Ge", "Te") for b in ("Ge", "Te")}
    for i, j, _ in bonds:
        total[species[i], species[j]] += 1
        total[species[j], species[i]] += 1
    return {key: n / np.sum(species == key[0]) for key, n in total.items()}


def zero_modes(species, bonds):
    """Motions that change no bond length and no angle, to first order."""
    n_atoms = len(species)
    rows = []
    for i, j, vector in bonds:
        row = np.zeros((n_atoms, 3))
        unit = vector / np.linalg.norm(vector)
        row[j] += unit
        row[i] -= unit
        rows.append(row.ravel())
    for i, near in enumerate(neighbour_lists(species, bonds)):
        for (j, a), (k, b) in itertools.combinations(near, 2):
            ga, gb = cosine_gradients(a, b)
            row = np.zeros((n_atoms, 3))
            row[j] += ga
            row[k] += gb
            row[i] -= ga + gb
            rows.append(row.ravel())
    singular = np.linalg.svd(np.array(rows), compute_uv=False)
    return 3 * n_atoms - int(np.sum(singular > 1e-8))


def analyse(species, bonds):
    near = neighbour_lists(species, bonds)
    r = np.array([len(x) for x in near])
    angles = np.array([angle_rank([v for _, v in x]) for x in near])
    n_atoms = len(species)
    ge, te = species == "Ge", species == "Te"
    return {"atoms": n_atoms, "r": r.mean(), "r2": np.mean(r**2),
            "rGe": r[ge].mean(), "rTe": r[te].mean(), "all_r": r,
            "stretch": len(bonds) / n_atoms, "bend": angles.mean(),
            "n": (len(bonds) + angles.sum()) / n_atoms,
            "n_soft_te": (len(bonds) + angles[ge].sum()) / n_atoms,
            "electrons": (2 * len(bonds) + 2 * np.sum(4 - r)) / n_atoms,
            "N": partial_numbers(species, bonds)}


# Analytic angle gradient against a finite difference.
a, b = rng.normal(size=3), rng.normal(size=3)


def cosine(x, y):
    return x @ y / np.linalg.norm(x) / np.linalg.norm(y)


h = 1e-5
numeric = [(cosine(a + h * e, b) - cosine(a - h * e, b)) / (2 * h)
           for e in np.eye(3)]
assert np.allclose(numeric, cosine_gradients(a, b)[0], atol=1e-7)

# Independent angles of a single atom, from ranks on random directions.
star = {r: angle_rank(rng.normal(size=(r, 3))) for r in range(1, 7)}
assert star[1] == 0
for r in range(2, 7):
    assert star[r] == 2 * r - 3

# The two networks.
n_ge = 64
one_te = np.zeros(2 * n_ge, dtype=int)
one_te[rng.permutation(2 * n_ge)[:n_ge]] = 1
net42 = diamond_network(one_te)
net33 = paired_cubic_network()
while component_count(*net33) != 1:
    net33 = paired_cubic_network()
assert component_count(*net42) == 1
res42, res33 = analyse(*net42), analyse(*net33)
assert np.all(res42["all_r"][net42[0] == "Ge"] == 4)
assert np.all(res42["all_r"][net42[0] == "Te"] == 2)
assert np.all(res33["all_r"] == 3)
for res in (res42, res33):
    assert abs(res["r"] - 3) < 1e-12
    assert abs(res["n"] - (2.5 * res["r"] - 3)) < 1e-12
    assert abs(res["electrons"] - (4 + 6) / 2) < 1e-12
    difference = res["N"]["Ge", "Ge"] - res["N"]["Te", "Te"]
    assert abs(difference - (res["rGe"] - res["rTe"])) < 1e-12
    soft = res["r"] / 2 + 0.5 * (2 * res["rGe"] - 3)
    assert abs(res["n_soft_te"] - soft) < 1e-12
assert abs(res42["n"] - res33["n"]) < 1e-12
assert res42["n_soft_te"] > res33["n_soft_te"] + 0.5

# Both connected networks are rigid except for the three translations.
modes42, modes33 = zero_modes(*net42), zero_modes(*net33)
assert modes42 == 3 and modes33 == 3

# Partial-number identity with Te-Te bonds and with chemical disorder.
random_te = rng.multinomial(n_ge, np.ones(2 * n_ge) / (2 * n_ge))
chain42 = analyse(*diamond_network(random_te))
mixed33 = analyse(rng.permutation(net33[0]), net33[1])
assert chain42["N"]["Te", "Te"] > 0 and mixed33["N"]["Ge", "Ge"] > 0
for res in (chain42, mixed33):
    difference = res["N"]["Ge", "Ge"] - res["N"]["Te", "Te"]
    assert abs(difference - (res["rGe"] - res["rTe"])) < 1e-12
    assert abs(res["n"] - 4.5) < 1e-12

# Onefold Te: half Ge fourfold, a quarter Te onefold, a quarter threefold.
onefold = 0.25
population = {4: 0.5, 1: onefold, 3: 0.25}
r_onefold = sum(w * r for r, w in population.items())
n_onefold = sum(w * (r / 2 + star[r]) for r, w in population.items())
assert abs(n_onefold - (2.5 * r_onefold - 3 + onefold)) < 1e-12

# Small Ge excess in the 4-2 network.
fewer_te = one_te.copy()
fewer_te[np.flatnonzero(fewer_te)[:2]] = 0
rich = diamond_network(fewer_te)
rich_res = analyse(*rich)
x_ge = np.mean(rich[0] == "Ge")
assert abs(rich_res["r"] - (2 + 2 * x_ge)) < 1e-12

# Amorphous GeTe film: rough material values; the bending stiffness is assumed.
density = 5.6            # g/cm3
mass_ge, mass_te = 72.63, 127.60    # g/mol
bond_nm = 0.27
film_nm = 20.0
bending = 2.0            # eV/rad^2
celsius = 85.0
atoms_cm3 = density * const.N_A / ((mass_ge + mass_te) / 2)
ge_ge_per_atom = 0.5 * res42["N"]["Ge", "Ge"] / 2
ge_ge_cm3 = ge_ge_per_atom * atoms_cm3
tetra = np.arccos(cosine(np.array([1., 1, 1]), np.array([1., -1, -1])))
right = np.pi / 2
# One bond length for both Ge sites is a simplification. With 0.26 nm at 109.47
# degrees and 0.283 nm at 95 degrees, both distances are about 0.42 nm, so they
# do not separate the sites in a real film.
second_tetra = 2 * bond_nm * np.sin(tetra / 2)
second_right = 2 * bond_nm * np.sin(right / 2)
explicit = bond_nm * np.linalg.norm(
    np.array([1., 1, 1]) - np.array([1., -1, -1])) / np.sqrt(3)
assert abs(second_tetra - explicit) < 1e-12
assert abs(second_right - bond_nm * np.linalg.norm([1, -1, 0])) < 1e-12

kelvin = celsius + const.zero_Celsius
kt = const.k * kelvin / const.e
rms = np.sqrt(kt / bending)
centre = np.radians(100.0)


def weight(t):
    return np.sin(t) * np.exp(-bending * (t - centre)**2 / (2 * kt))


norm = quad(weight, 0, np.pi, points=[centre])[0]
second = quad(lambda t: (t - centre)**2 * weight(t), 0, np.pi,
              points=[centre])[0]
rms_quad = np.sqrt(second / norm)
# The solid-angle factor changes the harmonic width by order rms^2.
assert abs(rms_quad / rms - 1) < 0.02

layer_nm = (atoms_cm3 * 1e-21)**(-1 / 3)
surface_fraction = 2 * layer_nm / film_nm
extra_bond_fraction = 0.10
n_extra = 0.9 * (3 / 2 + star[3]) + extra_bond_fraction * (4 / 2 + star[4])
assert abs(n_extra - (2.5 * (3 + extra_bond_fraction) - 3)) < 1e-12
surface_loss = surface_fraction * ((3 / 2 + star[3]) - (2 / 2 + star[2]))

print("Independent angles for r = 1..6:", [star[r] for r in range(1, 7)])
print(f"Balance point, mean coordination: {6 / 2.5:.2f}")
for name, res, modes in (("4-2", res42, modes42), ("3-3", res33, modes33)):
    print(f"{name} network, atoms in periodic cell: {res['atoms']}")
    print(f"{name} r_Ge, r_Te, mean r: {res['rGe']:.2f}, "
          f"{res['rTe']:.2f}, {res['r']:.2f}")
    print(f"{name} mean of r squared: {res['r2']:.2f}")
    print(f"{name} stretching, angular, total constraints per atom: "
          f"{res['stretch']:.2f}, {res['bend']:.2f}, {res['n']:.2f}")
    print(f"{name} zero modes of full constraint matrix: {modes}")
    print(f"{name} valence electrons per atom: {res['electrons']:.2f}")
    print(f"{name} N_GeGe, N_GeTe, N_TeTe: {res['N']['Ge', 'Ge']:.2f}, "
          f"{res['N']['Ge', 'Te']:.2f}, {res['N']['Te', 'Te']:.2f}")
    print(f"{name} constraints per atom, Te angles soft: "
          f"{res['n_soft_te']:.2f}")
for name, res in (("4-2 with Te chains", chain42),
                  ("3-3 with exchanged species", mixed33)):
    print(f"{name}, N_GeGe, N_TeTe: {res['N']['Ge', 'Ge']:.3f}, "
          f"{res['N']['Te', 'Te']:.3f}")
print(f"Onefold-atom case, fraction, mean r, constraints: {onefold:.2f}, "
      f"{r_onefold:.2f}, {n_onefold:.2f}")
print(f"Ge-rich 4-2, Ge fraction, mean r, constraints: {x_ge:.4f}, "
      f"{rich_res['r']:.4f}, {rich_res['n']:.4f}")
print(f"Rough mass density: {density:.1f} g/cm3")
print(f"Molar masses Ge, Te: {mass_ge:.2f}, {mass_te:.2f} g/mol")
print(f"Atom density: {atoms_cm3:.2e} cm^-3")
print(f"Least Ge-Ge bond density in 4-2: {ge_ge_cm3:.2e} cm^-3")
print(f"Rough bond length: {bond_nm:.2f} nm")
print(f"Ideal angles, tetrahedral and right: {np.degrees(tetra):.2f}, "
      f"{np.degrees(right):.2f} degrees")
print(f"Second-neighbour distances across Ge, if bond lengths were equal: {second_tetra:.3f}, "
      f"{second_right:.3f} nm")
print(f"Temperature of use: {celsius:.0f} C = {kelvin:.2f} K")
print(f"Thermal energy: {kt:.4f} eV")
print(f"Assumed bending stiffness: {bending:.1f} eV/rad^2")
print(f"Thermal rms of an independent angle, harmonic and quadrature: {np.degrees(rms):.2f}, "
      f"{np.degrees(rms_quad):.2f} degrees")
print(f"Film thickness, atomic layer: {film_nm:.0f}, {layer_nm:.3f} nm")
print(f"Surface atom fraction: {surface_fraction:.4f}")
print(f"Constraint loss, one bond lost per surface atom: "
      f"{surface_loss:.3f} per atom")
print(f"Extra weak bond on fraction {extra_bond_fraction:.2f} of 3-3 atoms, "
      f"constraints: {n_extra:.2f} per atom")
print("finished without a failed check")
```

Output:

```
Independent angles for r = 1..6: [0, 1, 3, 5, 7, 9]
Balance point, mean coordination: 2.40
4-2 network, atoms in periodic cell: 128
4-2 r_Ge, r_Te, mean r: 4.00, 2.00, 3.00
4-2 mean of r squared: 10.00
4-2 stretching, angular, total constraints per atom: 1.50, 3.00, 4.50
4-2 zero modes of full constraint matrix: 3
4-2 valence electrons per atom: 5.00
4-2 N_GeGe, N_GeTe, N_TeTe: 2.00, 2.00, 0.00
4-2 constraints per atom, Te angles soft: 4.00
3-3 network, atoms in periodic cell: 216
3-3 r_Ge, r_Te, mean r: 3.00, 3.00, 3.00
3-3 mean of r squared: 9.00
3-3 stretching, angular, total constraints per atom: 1.50, 3.00, 4.50
3-3 zero modes of full constraint matrix: 3
3-3 valence electrons per atom: 5.00
3-3 N_GeGe, N_GeTe, N_TeTe: 0.00, 3.00, 0.00
3-3 constraints per atom, Te angles soft: 3.00
4-2 with Te chains, N_GeGe, N_TeTe: 2.406, 0.406
3-3 with exchanged species, N_GeGe, N_TeTe: 1.389, 1.389
Onefold-atom case, fraction, mean r, constraints: 0.25, 3.00, 4.75
Ge-rich 4-2, Ge fraction, mean r, constraints: 0.5079, 3.0159, 4.5397
Rough mass density: 5.6 g/cm3
Molar masses Ge, Te: 72.63, 127.60 g/mol
Atom density: 3.37e+22 cm^-3
Least Ge-Ge bond density in 4-2: 1.68e+22 cm^-3
Rough bond length: 0.27 nm
Ideal angles, tetrahedral and right: 109.47, 90.00 degrees
Second-neighbour distances across Ge, if bond lengths were equal: 0.441, 0.382 nm
Temperature of use: 85 C = 358.15 K
Thermal energy: 0.0309 eV
Assumed bending stiffness: 2.0 eV/rad^2
Thermal rms of an independent angle, harmonic and quadrature: 7.12, 7.06 degrees
Film thickness, atomic layer: 20, 0.310 nm
Surface atom fraction: 0.0310
Constraint loss, one bond lost per surface atom: 0.077 per atom
Extra weak bond on fraction 0.10 of 3-3 atoms, constraints: 4.75 per atom
finished without a failed check
```
